# Paired transmission eigenvalues of a time-reversal-invariant filament with spin-orbit coupling

## Result

A filament joins two leads with $N_L$ and $N_R$ propagating channels, spin counted. Let $r$ and $t$ be its reflection and transmission matrices for waves incident from the left. If transport is coherent and elastic, and the Hamiltonian is invariant under time reversal for spin-½ electrons, then in a basis where each outgoing mode is the time reverse of an incoming one,

$$S^T=-S .$$

It follows that

- every eigenvalue $T<1$ of $t^\dagger t$ has even multiplicity;
- the multiplicity of $T=1$ has the parity of $N_L$.

For even $N_L$, as in a lead whose modes come in spin pairs, all transmission eigenvalues therefore occur in degenerate pairs. For odd $N_L$, as at a single helical edge, perfectly transmitted channels are left over in odd number. Spin need not be conserved, and the filament needs no spatial symmetry.

## Conventions and the antisymmetry of $S$

Time reversal acts as $\Theta=-i\sigma_yK$, where $K$ is complex conjugation. The matrix $-i\sigma_y$ is real and squares to $-1$, so $\Theta^2=-1$. On the spin states, $\Theta|\!\uparrow\rangle=|\!\downarrow\rangle$ and $\Theta|\!\downarrow\rangle=-|\!\uparrow\rangle$.

Let $\phi_n$ be the incoming lead modes at energy $E$, each normalised to unit particle flux. Time reversal turns the flux round, so the states $\Theta\phi_n$ are outgoing modes of unit flux, in the same lead and equal in number. Far from the filament a scattering state is

$$\psi=\sum_n a_n\phi_n+\sum_n b_n\Theta\phi_n,\qquad b=Sa .$$

Evanescent modes have died out there and do not enter $S$. Flux conservation gives $b^\dagger b=a^\dagger a$ for every $a$, hence $S^\dagger S=1$.

Now apply $\Theta$. It conjugates the coefficients, and $\Theta^2=-1$ supplies a sign:

$$\Theta\psi=\sum_n a_n^*\,\Theta\phi_n-\sum_n b_n^*\,\phi_n .$$

Because $\Theta$ commutes with the Hamiltonian and $E$ is real, $\Theta\psi$ solves the same equation at the same energy. Its incoming amplitudes are $-b^*$ and its outgoing amplitudes are $a^*$. The same $S$ must connect them:

$$a^*=-Sb^*\;\Rightarrow\; a=-S^*b=-S^*S\,a .$$

This holds for every $a$, so $S^*S=-1$. Multiplying from the right by $S^{-1}=S^\dagger$ gives $S^*=-S^\dagger$, whose complex conjugate is $S=-S^T$.

The diagonal elements vanish: a wave is never reflected into its own time reverse. Also, $\det S=\det S^T=\det(-S)=(-1)^{N_L+N_R}\det S$. Since $\det S\neq0$, the total $N_L+N_R$ is even.

**Change of basis.** If the incoming amplitudes are rewritten as $a=Ua'$ with $U$ unitary, the incoming modes become $\phi'_m=\sum_n U_{nm}\phi_n$. Their time reverses carry $U^*$, so $b=U^*b'$ and

$$S'=(U^*)^{-1}SU=U^TSU ,$$

which is again antisymmetric. What matters is the link between incoming and outgoing modes, not the choice of incoming modes.

**Equal spin labels.** A code may instead use the same transverse function and spin label for incoming and outgoing modes, as the one here does. With real transverse functions, the two sets of outgoing amplitudes are related by

$$b_{\rm spin}=Vb,\qquad V=1\otimes\begin{pmatrix}0&-1\\1&0\end{pmatrix},\qquad S=V^TS_{\rm spin}.$$

The matrix $S_{\rm spin}$ is in general not antisymmetric. The transmission eigenvalues are unaffected, because $V$ acts within each lead: $t=V_R^Tt_{\rm spin}$ gives $t^\dagger t=t_{\rm spin}^\dagger V_RV_R^Tt_{\rm spin}=t_{\rm spin}^\dagger t_{\rm spin}$.

## From antisymmetry to pairs

Write $S$ in blocks, with primes for incidence from the right:

$$S=\begin{pmatrix}r&t'\\t&r'\end{pmatrix},\qquad r^T=-r,\quad r'^T=-r',\quad t'=-t^T .$$

The upper left block of $S^\dagger S=1$ is $r^\dagger r+t^\dagger t=1$. An eigenvector of $r^\dagger r$ with eigenvalue $\rho$ is thus an eigenvector of $t^\dagger t$ with $T=1-\rho$.

Take a unit vector $v$ with $r^\dagger rv=\rho v$ and $\rho>0$, and define

$$w=\frac{(rv)^*}{\sqrt\rho}.$$

Its norm is one, since $w^\dagger w=v^\dagger r^\dagger rv/\rho=1$. Antisymmetry gives $r^\dagger=(r^T)^*=-r^*$, so $r^*rv=-r^\dagger rv=-\rho v$. Therefore

$$rw=\frac{(r^*rv)^*}{\sqrt\rho}=-\sqrt\rho\,v^*,$$
$$r^\dagger rw=-\sqrt\rho\,r^\dagger v^*=\sqrt\rho\,(rv)^*=\rho w .$$

So $w$ has the same eigenvalue as $v$. It is also orthogonal to $v$:

$$w^\dagger v=\frac{(rv)^Tv}{\sqrt\rho}=\frac{v^Tr^Tv}{\sqrt\rho}=-\frac{v^Trv}{\sqrt\rho}=0 .$$

The last step holds because the number $v^Trv$ equals its own transpose $v^Tr^Tv=-v^Trv$.

Physically, $w$ is the reflected part of the wave launched by $v$, time-reversed and sent in again. This also shows why the ordinary Kramers degeneracy of energy levels is not enough. Applied to a whole scattering state, $\Theta$ yields a state that is generally incident from both leads. The partner for left incidence is built from the reflected wave alone, and it needs $\rho>0$.

**Even multiplicity.** One partner shows that the multiplicity is at least two, but three must also be excluded. On the eigenspace of $\rho$ define $Jx=(rx)^*/\sqrt\rho$. The result for $rw$ gives $J^2x=-x$. Moreover,

$$(Jx)^\dagger(Jy)=\frac{(x^\dagger r^\dagger ry)^*}{\rho}=y^\dagger x .$$

Choose $v_1$ and $Jv_1$. If the eigenspace is larger, choose $v_2$ orthogonal to both. Then $Jv_2$ is orthogonal to them as well:

$$(Jv_1)^\dagger Jv_2=v_2^\dagger v_1=0,$$
$$v_1^\dagger Jv_2=(J^2v_2)^\dagger Jv_1=-v_2^\dagger Jv_1=0 .$$

Each step uses up two dimensions, so the dimension is even.

**Perfect transmission.** The space with $\rho=0$ has dimension $N_L$ minus the sum of the even multiplicities just found. This is the parity rule for $T=1$.

**Incidence from the right.** Here $t'^\dagger t'=t^*t^T=(tt^\dagger)^*$, which has the same nonzero eigenvalues as $t^\dagger t$. With unequal channel numbers, the larger side has additional zeros.

**Smallest cases.** For $N_L=1$, antisymmetry forces $r=0$ and $T=1$. For $N_L=2$,

$$r=\begin{pmatrix}0&-q\\q&0\end{pmatrix},\qquad t^\dagger t=(1-|q|^2)\,1 ,$$

so one number fixes both eigenvalues. A randomly drawn antisymmetric unitary $S$ with $3+3$ channels gave $T=1$, 0.526 and 0.526. One with $2+4$ channels gave 0.552 twice.

## Conductance and shot noise

In linear response at zero temperature, the conductance is $G=(e^2/h)\sum T$ over all eigenvalues. For even $N_L$, let $p$ count pairs:

$$G=\frac{2e^2}{h}\,g,\qquad g=\sum_pT_p .$$

Pairing does not quantise $G$, because each $T_p$ can lie anywhere from 0 to 1. It does restrict the shot noise. The zero-temperature Fano factor is

$$F=\frac{\sum_pT_p(1-T_p)}{\sum_pT_p}=1-\frac{\sum_pT_p^2}{g}.$$

At fixed $g$, $F$ is smallest when $\sum_pT_p^2$ is largest. Suppose two pairs have $0<y\le x<1$. Moving a small amount $\delta$ from $y$ to $x$ changes the sum of squares by $2\delta(x-y)+2\delta^2>0$. At the maximum, then, at most one pair is partly open. Writing $g=n+f$ with $n$ whole and $0\le f<1$, the maximum is $n+f^2$, and

$$F\ge1-\frac{n+f^2}{n+f}=\frac{f(1-f)}{n+f}.$$

At $G=e^2/h$ we have $g=1/2$, and the bound is $F\ge1/2$. A single open spin-polarised channel has the same conductance but $F=0$. Noise below the bound therefore shows that an assumption has failed, provided that thermal and instrumental noise have been removed. Two assumptions are easy to overlook. Each $T_p$ must be nearly constant across the bias window: a pair that is open over half of the window and closed over the other half gives $g=1/2$ with $F=0$. And $G$ and $F$ must belong to the filament alone: one fully open pair in series with an ordinary resistor of $h/2e^2$ also shows $G=e^2/h$ without shot noise. Noise above it does not prove pairing.

## Magnetic fields and moments

A magnetic field $B$ changes sign under time reversal, so $\Theta\psi$ now solves the problem at $-B$. The earlier argument gives $S^*(-B)S(B)=-1$, hence

$$S(-B)=-S(B)^T,\qquad t(-B)=-t'(B)^T .$$

Consequently $t^\dagger t$ at $-B$ equals $(t't'^\dagger)^*$ at $B$. From $SS^\dagger=1$, $t't'^\dagger=1-rr^\dagger$. For the square matrix $r$, $rr^\dagger$ and $r^\dagger r$ have the same eigenvalues. The set of transmission eigenvalues is therefore even in $B$.

Consider a pair that is isolated from the others at $B=0$, with $t^\dagger t$ smooth in $B$. To first order the pair becomes $T+B(m\pm\delta)$. Evenness requires the set $\{m+\delta,m-\delta\}$ to equal $\{-m-\delta,-m+\delta\}$, so $m=0$. The pair splits by $2|\delta B|$ while its mean changes at order $B^2$. A weak field can thus remove the degeneracy with almost no trace in the conductance.

## Implementation on a lattice

Let $\gamma$ be the hopping energy. A bond from one atom to the next carries the spin matrix

$$-\gamma+i\lambda\,\mathbf n\cdot\boldsymbol\sigma ,$$

with $\lambda$ and the unit vector $\mathbf n$ real; the reverse bond carries the Hermitian conjugate. Under $\Theta$ both $i$ and $\boldsymbol\sigma$ change sign, so the term is invariant. Real site energies are invariant too.

The leads have no spin-orbit coupling. Their transverse modes $\chi_m$ are real, with energy $\varepsilon_m$ and $E-\varepsilon_m=-2\gamma\cos k_m$. Let $\alpha$ and $\beta$ be the incoming and outgoing amplitudes of one mode at the first filament slice. There and on the lead slice before it,

$$\psi_1=\alpha+\beta,\qquad \psi_0=\alpha e^{-ik}+\beta e^{ik}=e^{ik}\psi_1-2i\alpha\sin k .$$

The coupling $-\gamma\psi_0$ adds $-\gamma e^{ik}\psi_1+i\nu\alpha$ to the right side of $E\psi_1=\dots$, where $\nu=2\gamma\sin k>0$ is proportional to the flux. The first term is a self-energy $\Sigma=-\gamma e^{ik}$ and the second is a source. For an evanescent mode, $e^{ik}$ is replaced by the root of modulus below one and there is no source.

Flux-normalised amplitudes are $a=\sqrt\nu\,\alpha$ and $b=\sqrt\nu\,\beta$. Collect the columns $\sqrt{\nu_m}\,\chi_m\otimes|s\rangle$ for both ends in a matrix $W$. Then

$$\psi=i(E-H-\Sigma)^{-1}Wa,\qquad S_{\rm spin}=iW^\dagger(E-H-\Sigma)^{-1}W-1 ,$$

because $b=W^\dagger\psi-a$. Form $S=V^TS_{\rm spin}$ before checking antisymmetry. The partner formula divides by $\sqrt{1-T}$ and loses accuracy as $T$ approaches 1; the eigenvalues themselves do not need it.

## Worked example: a filament in an AlN cell

The filament is $8\times3\times2$ atoms with 0.3 nm spacing, 2.4 nm long. The parameters are $\gamma=1$ eV, $\lambda=0.2$ eV with random bond axes, and random site energies within $\pm0.3$ eV. The Fermi energy is $-2$ eV from the metal site level. In two adjacent slices only two of the six atoms are metal; the other sites represent AlN. Their site energy is taken from the bulk: a cubic band with site energy $U$ starts at $U-6\gamma$, so a band edge 3 eV above the Fermi energy requires $U=-2+3+6=7$ eV. The few AlN sites in the neck do not form such a band. Without disorder and spin-orbit coupling, each group of four has its lowest level at $U-2\gamma=5$ eV, which is 7 eV above the Fermi energy. The neck therefore confines electrons more strongly than a 3 eV barrier would. The numbers below depend on this choice: with $U=3$ eV, which puts that level 3 eV above the Fermi energy, $g$ rises from 1.02 to 1.13 and $F$ from 0.10 to 0.18. Outside the neck the filament has hard walls instead of surrounding AlN, which also affects the eigenvalues but not their pairing. Each lead has six propagating channels.

The largest element of $|S+S^T|$ is $1.5\times10^{-15}$ in the Kramers basis and 1.64 with equal spin labels. The pair values are

| Setting, same disorder | Pair 1 | Pair 2 | Pair 3 |
|---|---|---|---|
| $\lambda=0.2$ eV | 0.9543 | 0.0606 | 0.0006 |
| $\lambda=0$ | 0.9584 | 0.0739 | 0.0007 |

With spin-orbit coupling, members of a pair differ by at most $2.3\times10^{-15}$, while the two closest pairs are 0.060 apart. About 20% of the total transmission flips the spin along $z$, so the pairs are not separate channels for spin up and spin down along that axis.

The sum over pairs is $g=0.9543+0.0606+0.0006=1.0155$. With $e^2/h=38.74$ µS,

$$G=2\times38.74\times1.0155=78.7\ \text{µS},$$

or 12.7 kΩ. This lies within 2% of $2e^2/h$, yet no pair is fully open: the second pair makes up for the incomplete transmission of the first. The noise reveals this:

$$F=\frac{0.0436+0.0569+0.0006}{1.0155}=0.100 ,$$

against a lower bound of 0.015 at this conductance.

A field along the filament, confined to it and including both spin and orbital coupling, gives a largest pair splitting of $4.04\times10^{-5}$ at 1 T and $8.08\times10^{-5}$ at 2 T. The sum of all $T$ changes by $-9.1\times10^{-9}$ and $-3.6\times10^{-8}$. These are the linear and quadratic laws derived above. The coefficients also depend on how the field ends at the leads. Here the vector potential is simply cut off there; another gauge inside the filament, cut off in the same way, describes a different field at the ends and gives different coefficients.

An exchange field of $\pm0.5$ eV along $z$, confined to the filament and of a rough size for a ferromagnetic metal, gives the six values 0.989, 0.816, 0.204, 0.002, 0.001 and 0.0005. The pairs are gone, but the sum falls only from 2.031 to 2.013, or 0.9%; along $x$ or $y$ the fall is 2% or 5%. The Fano factor rises to 0.16, still above the paired bound. In this case neither conductance nor the noise bound would expose the broken symmetry.

## Relation to real cells

The spacing, hopping and barrier are rough values for a metallic filament in AlN. The spin-orbit term is an assumed strong value, meant to represent heavy electrode atoms driven into the film; it should be much smaller in a filament of aluminium or nitrogen vacancies, where the atoms are light. That would alter the eigenvalues but not their pairing. The 2.4 nm length is short for a whole AlN film and stands for the disordered stretch. Real atoms contribute several orbitals, and the atomic arrangement varies between switching cycles, so 78.7 µS is the value for one model configuration and not a prediction for a device.

Of the assumptions whose failure is estimated here, coherence is the most seriously broken at the operating temperature. At 358 K the thermal energy $\varepsilon_T$ is 30.85 meV. The high-temperature estimate $\hbar/(2\pi\Lambda\varepsilon_T)$, with a rough electron-phonon coupling $\Lambda=0.4$, gives a scattering time of 8.5 fs. It assumes phonon energies well below $\varepsilon_T$; at the same coupling, stiffer phonons are less excited and give a longer time. An electron in one state of the most open pair spends 3.6 fs in the filament, a ratio of 0.42. Pairing does not fix the dwell time: over the states of this pair it ranges from 3.4 to 3.7 fs, a ratio of 0.40 to 0.43. If scattering events are independent, $1-e^{-0.42}\approx34\%$ of these electrons scatter on the way. If half of those turned back, the leading contribution to $G$ would fall by roughly 17%; this is a crude scale, uncertain by a factor of two: the same rate treated with current-conserving dephasing probes on every site lowers $G$ by about 8%. Eigenvalue pairing describes the coherent part only, and is best examined at low temperature with $eV\gg\varepsilon_T$, yet with $eV$ small enough that the eigenvalues hardly vary across the bias window. At a 0.1 V read voltage and 358 K that ratio is only 3.2, so thermal noise also obscures the Fano factor.

The other effects estimated are smaller. Averaging over temperature and bias changes $G$ to 78.5 µS. A linear potential drop, taken separately at the Fermi energy, gives 78.6 µS and leaves the pairs intact, as a static potential must; a drop concentrated at the neck lowers this by a further 0.35 µS. Direct tunnelling through a 20 nm square of surrounding AlN, with a tunnelling mass of 0.3 electron masses, adds about $4\times10^{-7}$ µS if the prefactor of the barrier transmission is set to one. Wave matching at the two faces can raise this a few times. The parabolic band also overstates the decay constant this deep in the gap: a two-band dispersion with a gap of about 6.1 eV gives about $2\times10^{-4}$ µS. Both are still negligible; conduction through defects is not included. The field is 0.42 MV/cm on average, or 1.7 MV/cm if the whole voltage drops across the neck, against a rough breakdown field of 10 MV/cm. The read power is 0.79 µW; the resulting temperature rise, and electron correlation beyond a static mean field, have not been calculated. The full values for the main setting are in the numerical output.

## Calculated quantities

```
atoms along x across: 8 x 3 x 2; spacing 0.3 nm
filament length: 2.40 nm; neck length: 0.60 nm
hopping: 1.0 eV; spin-orbit term: 0.2 eV
site disorder half-width: 0.3 eV
Fermi energy from metal site level: -2.0 eV
AlN barrier: 3.0 eV; added AlN site energy: 7.0 eV
channels per lead, spin counted: 6
largest |S^dagger S - 1|: 2.2e-15
largest |S + S^T|, Kramers basis: 1.5e-15
largest |S + S^T|, equal-spin basis: 1.638
error of predicted time-reversed state: 4.9e-15
T with spin-orbit coupling: 0.954312 0.954312 0.060565 0.060565 0.000612 0.000612
largest difference within a pair: 2.3e-15
smallest difference between pairs: 6.00e-02
partner eigenvector error: 4.0e-15
largest overlap of vector and partner: 1.9e-15
spin-flipped share of transmission (z axis): 0.1987
T without spin-orbit coupling: 0.958366 0.958366 0.073858 0.073858 0.000719 0.000719
T for 3 + 3 channels (random S): 1.000000 0.525904 0.525904
T for 2 + 4 channels (random S): 0.551935 0.551935
largest pair splitting at 1 T: 4.040e-05
largest pair splitting at 2 T: 8.080e-05
change of sum of T at 1 T: -9.062e-09
change of sum of T at 2 T: -3.625e-08
exchange field (half splitting): 0.5 eV
T with exchange field: 0.989196 0.816152 0.204089 0.001687 0.001070 0.000480
sum of T: 2.030980
conductance e^2/h: 38.7405 uS
conductance G: 78.681 uS
G in units of 2e^2/h: 1.01549
Fano factor: 0.09957; lower bound from pairs: 0.01502
Fano bound at G = half of 2e^2/h: 0.500
read voltage: 0.1 V; temperature: 358.0 K
thermal energy: 30.85 meV
G averaged over temperature and bias: 78.460 uS
G with linear potential drop: 78.597 uS
pair difference with drop: 8.9e-16
dwell time, most open eigenchannel: 3.575 fs
electron-phonon coupling constant: 0.4
electron-phonon time: 8.489 fs
dwell time / electron-phonon time: 0.421
AlN tunnelling mass: 0.3 m_e; cell side: 20.0 nm
AlN decay constant: 4.860 1/nm
leakage through AlN: 3.85e-07 uS
mean field over filament: 0.417 MV/cm
field if all drops at neck: 1.667 MV/cm
rough AlN breakdown field: 10.0 MV/cm
power at read: 0.7868 uW
```
